# Acid-Number Noise for Poisson and Fixed Generator Numbers: a program that tests the result

```python
"""
Result under test: N acid generators in a resist voxel, each converted to an
acid independently with the same fixed probability p.
  N Poisson (mean n): acids A are Poisson (mean n p), independent of the
                      unconverted number U = N - A.
  N = n exactly:      A has the same mean, but variance n p (1 - p).
Also tested: general generator statistics, unequal probabilities, and photon
shot noise, where M absorbed photons (Poisson, mean mu) each convert each
remaining generator with probability q.
Fano factor = variance / mean. Lengths in nm, dose in mJ/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.stats import poisson, binom, norm

MAX_COUNT = 120
counts = np.arange(MAX_COUNT + 1)


def close(a, b, tol=1e-9):
    return np.allclose(a, b, rtol=tol, atol=1e-12)


def conversion_table(prob):
    """Row N, column a: chance of a successes, adding one generator at a time."""
    table = np.zeros((MAX_COUNT + 1, MAX_COUNT + 1))
    table[0, 0] = 1.0
    for k in range(1, MAX_COUNT + 1):
        table[k] = (1 - prob) * table[k - 1]
        table[k, 1:] += prob * table[k - 1, :-1]
    return table


def mean_var(pmf):
    mean = counts @ pmf
    return mean, ((counts - mean) ** 2) @ pmf


def covariance_acid_unconverted(generator_pmf, table):
    joint = generator_pmf[:, None] * table
    acid = counts[None, :]
    left = counts[:, None] - acid
    return (joint * acid * left).sum() - (joint * acid).sum() * (joint * left).sum()


# ---- Example inputs (rough typical values for an EUV resist) ----
side = 5.0                  # nm
wavelength = 13.5           # nm
dose = 30.0                 # mJ/cm2
absorption = 0.005          # 1/nm
generator_density = 0.2     # 1/nm3
initial_yield = 2.0         # acids per absorbed photon at start of exposure
generator_volume = 0.5      # nm3
quencher_density = 0.04     # 1/nm3
needed_acids = 5            # chosen threshold

volume = side ** 3
n = round(generator_density * volume)
assert close(n, generator_density * volume)
photon_joule = const.h * const.c / (wavelength * 1e-9)
photon_ev = photon_joule / const.e
fluence = dose * 10.0 / photon_joule * 1e-18        # photons per nm2
mu = fluence * side ** 2 * (1 - np.exp(-absorption * side))
q = initial_yield / n
p = 1 - np.exp(-mu * q)

poisson_generators = poisson.pmf(counts, n)
fixed_generators = (counts == n).astype(float)

# ---- Main result, at several conversion probabilities ----
for prob in (0.05, 0.3, p, 0.95):
    table = conversion_table(prob)
    acid_poisson = poisson_generators @ table
    acid_fixed = fixed_generators @ table
    assert close(acid_poisson, poisson.pmf(counts, n * prob))
    assert close(acid_fixed, binom.pmf(counts, n, prob))
    m1, v1 = mean_var(acid_poisson)
    m2, v2 = mean_var(acid_fixed)
    assert close(m1, m2) and close(v2 / v1, 1 - prob)
    assert close(v1 - v2, n * prob ** 2)
    # Joint law of acids and unconverted generators factorises
    for a in range(0, 50, 7):
        for u in range(0, 50, 7):
            assert close(poisson_generators[a + u] * table[a + u, a],
                         poisson.pmf(a, n * prob) * poisson.pmf(u, n * (1 - prob)))
    assert abs(covariance_acid_unconverted(poisson_generators, table)) < 1e-9
    assert close(covariance_acid_unconverted(fixed_generators, table),
                 -n * prob * (1 - prob))

table = conversion_table(p)
acid_poisson = poisson_generators @ table
acid_fixed = fixed_generators @ table
mean_acid, var_poisson = mean_var(acid_poisson)
var_fixed = mean_var(acid_fixed)[1]
cov_fixed = covariance_acid_unconverted(fixed_generators, table)

# ---- Other generator statistics: lattice sites and uncut pairs ----
sites = round(volume / generator_volume)
filling = n / sites
lattice_generators = binom.pmf(counts, sites, filling)
pair_generators = np.zeros(MAX_COUNT + 1)
pair_generators[::2] = poisson.pmf(np.arange(MAX_COUNT // 2 + 1), n / 2)
acid_fano = {}
for name, pmf, fano_expected in (("lattice", lattice_generators, 1 - filling),
                                 ("pairs", pair_generators, 2.0)):
    mean_n, var_n = mean_var(pmf)
    assert close(mean_n, n) and close(var_n / mean_n, fano_expected)
    mean_a, var_a = mean_var(pmf @ table)
    acid_fano[name] = var_a / mean_a
    assert close(acid_fano[name], 1 + p * (fano_expected - 1))


# ---- Fixed number, unequal fixed probabilities ----
def unequal_variance(probabilities):
    pmf = np.array([1.0])
    for prob in probabilities:
        pmf = np.convolve(pmf, [1 - prob, prob])
    k = np.arange(len(pmf))
    return (k ** 2) @ pmf - (k @ pmf) ** 2


depth = (np.arange(n) + 0.5) * side / n
local_dose = np.exp(-absorption * depth)
depth_probs = 1 - np.exp(-mu * q * local_dose / local_dose.mean())
for probs in (np.linspace(0.2, 0.95, n), depth_probs):
    average = probs.mean()
    spread = ((probs - average) ** 2).sum()
    assert close(unequal_variance(probs), n * average * (1 - average) - spread)
depth_correction = ((depth_probs - depth_probs.mean()) ** 2).sum()

# ---- Photon shot noise, followed photon by photon ----
one_photon = conversion_table(1 - q)       # row N, column: unconverted survivors
after_photons = np.eye(MAX_COUNT + 1)
survivors = np.zeros_like(after_photons)
for photons in range(81):
    survivors += poisson.pmf(photons, mu) * after_photons
    after_photons = after_photons @ one_photon


def acids_with_photon_noise(generator_pmf):
    acid = np.zeros(MAX_COUNT + 1)
    for number in counts:
        acid[:number + 1] += generator_pmf[number] * survivors[number, :number + 1][::-1]
    return acid


noisy_poisson = acids_with_photon_noise(poisson_generators)
noisy_fixed = acids_with_photon_noise(fixed_generators)
mean_np, var_np = mean_var(noisy_poisson)
mean_nf, var_nf = mean_var(noisy_fixed)
var_p = (1 - p) ** 2 * np.expm1(mu * q ** 2)
assert close(mean_np, n * p) and close(mean_nf, n * p)
assert close(var_np, n * p + n ** 2 * var_p)
assert close(var_nf, n * p * (1 - p) + n * (n - 1) * var_p)
assert close(var_np - var_nf, n * (p ** 2 + var_p))
assert var_np > 1.05 * mean_np             # acids are no longer Poisson
assert var_nf / var_np > 1.05 * (1 - p)    # simple ratio no longer holds

# ---- Independent Poisson quencher ----
quencher_mean = quencher_density * volume
quencher_pmf = poisson.pmf(counts, quencher_mean)
difference = counts[:, None] - counts[None, :]


def net_acid(acid_pmf):
    joint = np.outer(acid_pmf, quencher_pmf)
    mean = (joint * difference).sum()
    variance = (joint * (difference - mean) ** 2).sum()
    return mean, variance, joint[difference <= 0].sum()


net_mean, net_var_poisson, no_net_poisson = net_acid(noisy_poisson)
_, net_var_fixed, no_net_fixed = net_acid(noisy_fixed)
assert close(net_var_poisson, var_np + quencher_mean)
assert close(net_var_fixed, var_nf + quencher_mean)


# ---- Rare voxels with too few acids ----
def low_tail(pmf):
    return pmf[:needed_acids].sum()


def gaussian_tail(variance):
    return norm.cdf((needed_acids - 0.5 - mean_acid) / np.sqrt(variance))


tail_poisson, tail_fixed = low_tail(acid_poisson), low_tail(acid_fixed)
tail_np, tail_nf = low_tail(noisy_poisson), low_tail(noisy_fixed)
assert close(tail_poisson, poisson.cdf(needed_acids - 1, n * p))
assert abs(tail_fixed / binom.cdf(needed_acids - 1, n, p) - 1) < 1e-8
assert tail_fixed < tail_poisson < tail_np and tail_fixed < tail_nf < tail_np

print("INPUTS (rough typical values)")
print(f"voxel side = {side:.1f} nm, volume = {volume:.0f} nm3")
print(f"wavelength = {wavelength:.1f} nm, photon energy = {photon_ev:.2f} eV")
print(f"dose = {dose:.0f} mJ/cm2, fluence = {fluence:.2f} photons/nm2")
print(f"absorption coefficient = {absorption * 1000:.1f} per um")
print(f"generator density = {generator_density:.2f} per nm3, n = {n}")
print(f"initial yield = {initial_yield:.1f} acids per absorbed photon")
print(f"needed acids (chosen threshold) = {needed_acids}")
print("STEADY CONVERSION PROBABILITY")
print(f"mean absorbed photons mu = {mu:.3f}")
print(f"conversion chance per photon and generator q = {q:.4f}")
print(f"mu*q = {mu * q:.4f}, conversion probability p = {p:.4f}")
print(f"mean acids = {mean_acid:.3f}")
print(f"acid variance, Poisson generators = {var_poisson:.3f}")
print(f"acid variance, fixed generators = {var_fixed:.3f}")
print(f"variance removed = {var_poisson - var_fixed:.3f}")
print(f"variance ratio fixed/Poisson = {var_fixed / var_poisson:.4f}")
print(f"standard deviations: Poisson {np.sqrt(var_poisson):.3f}, "
      f"fixed {np.sqrt(var_fixed):.3f} acids")
print(f"covariance of acids and unconverted, fixed = {cov_fixed:.3f}")
print("CHANCE OF TOO FEW ACIDS, steady p")
print(f"Poisson generators: {tail_poisson:.3e}, Gaussian {gaussian_tail(var_poisson):.3e}")
print(f"fixed generators: {tail_fixed:.3e}, Gaussian {gaussian_tail(var_fixed):.3e}")
print(f"ratio Poisson/fixed = {tail_poisson / tail_fixed:.1f}")
print("NEGLECTED: PHOTON SHOT NOISE")
print(f"variance of conversion probability = {var_p:.5f}")
print(f"acid variance: Poisson {var_np:.3f}, fixed {var_nf:.3f}")
print(f"acid Fano factor: Poisson {var_np / mean_np:.4f}, fixed {var_nf / mean_nf:.4f}")
print(f"variance ratio fixed/Poisson = {var_nf / var_np:.4f}")
print(f"too few acids: Poisson {tail_np:.3e}, fixed {tail_nf:.3e}")
print(f"ratio Poisson/fixed = {tail_np / tail_nf:.2f}")
print("NEGLECTED: QUENCHER (with photon noise; net = acids - quencher, can be negative)")
print(f"quencher density = {quencher_density:.2f} per nm3, mean number = {quencher_mean:.2f}")
print(f"mean net acid = {net_mean:.3f}")
print(f"net variance: Poisson {net_var_poisson:.3f}, fixed {net_var_fixed:.3f}")
print(f"variance ratio fixed/Poisson = {net_var_fixed / net_var_poisson:.4f}")
print(f"chance of no net acid: Poisson {no_net_poisson:.3e}, fixed {no_net_fixed:.3e}")
print("NEGLECTED: GENERATOR PLACEMENT AND DEPTH (steady p)")
print(f"generator volume = {generator_volume:.1f} nm3, sites = {sites}, filling = {filling:.2f}")
print(f"acid Fano factor, generators on lattice sites = {acid_fano['lattice']:.4f}")
print(f"acid Fano factor, generators in pairs never cut by a voxel face = {acid_fano['pairs']:.4f}")
print(f"p of top and bottom generators = {depth_probs[0]:.4f}, {depth_probs[-1]:.4f}")
print(f"variance lowered by spread of p, if depths are the same in every voxel = {depth_correction:.2e}")
print("PASS")
```

Running it gives:

```
INPUTS (rough typical values)
voxel side = 5.0 nm, volume = 125 nm3
wavelength = 13.5 nm, photon energy = 91.84 eV
dose = 30 mJ/cm2, fluence = 20.39 photons/nm2
absorption coefficient = 5.0 per um
generator density = 0.20 per nm3, n = 25
initial yield = 2.0 acids per absorbed photon
needed acids (chosen threshold) = 5
STEADY CONVERSION PROBABILITY
mean absorbed photons mu = 12.585
conversion chance per photon and generator q = 0.0800
mu*q = 1.0068, conversion probability p = 0.6346
mean acids = 15.865
acid variance, Poisson generators = 15.865
acid variance, fixed generators = 5.797
variance removed = 10.068
variance ratio fixed/Poisson = 0.3654
standard deviations: Poisson 3.983, fixed 2.408 acids
covariance of acids and unconverted, fixed = -5.797
CHANCE OF TOO FEW ACIDS, steady p
Poisson generators: 4.441e-04, Gaussian 2.163e-03
fixed generators: 1.502e-06, Gaussian 1.178e-06
ratio Poisson/fixed = 295.7
NEGLECTED: PHOTON SHOT NOISE
variance of conversion probability = 0.01120
acid variance: Poisson 22.864, fixed 12.516
acid Fano factor: Poisson 1.4412, fixed 0.7889
variance ratio fixed/Poisson = 0.5474
too few acids: Poisson 3.941e-03, fixed 1.748e-03
ratio Poisson/fixed = 2.26
NEGLECTED: QUENCHER (with photon noise; net = acids - quencher, can be negative)
quencher density = 0.04 per nm3, mean number = 5.00
mean net acid = 10.865
net variance: Poisson 27.864, fixed 17.516
variance ratio fixed/Poisson = 0.6286
chance of no net acid: Poisson 2.039e-02, fixed 1.076e-02
NEGLECTED: GENERATOR PLACEMENT AND DEPTH (steady p)
generator volume = 0.5 nm3, sites = 250, filling = 0.10
acid Fano factor, generators on lattice sites = 0.9365
acid Fano factor, generators in pairs never cut by a voxel face = 1.6346
p of top and bottom generators = 0.6390, 0.6302
variance lowered by spread of p, if depths are the same in every voxel = 1.76e-04
PASS
```
